**Logarithmic charge-neutrality solver for doped silicon at 4.2 K**

The program finds the Fermi level of silicon with donor density \(N_d\) and acceptor density \(N_a\) by bisection in \(\eta=(E_F-E_c)/kT\), where \(E_F\) is the Fermi level and \(E_c\) the conduction edge. It compares the electron density with the compensated freeze-out limit \(n_0=K(N_d-N_a)/N_a\), where \(K=(N_c/2)e^{-E_d/kT}\), \(N_c\) is the effective conduction-band density and \(E_d\) the donor depth. For \(N_d=10^{15}\) and \(N_a=10^{14}\) cm\(^{-3}\), both give \(5.155\times10^{-38}\) cm\(^{-3}\), while the intrinsic density, about \(10^{-685.5}\) cm\(^{-3}\), underflows to zero in double precision. The program asserts agreement with a 900-digit linear charge balance in five doping regimes; the largest difference in \(\eta\) is \(3.2\times10^{-13}\). It also asserts the band density from a k-space integral, the slope bounds of the two balance forms in 300 random cases, the quadratic freeze-out law, its first correction at 30 K, and, with the power of \(T\) in front removed, the activation energies \(E_d\) and \(E_d/2\). Near full compensation, the output shows an error in \(\eta\) of \(1.7\times10^{-3}\) for the charge form and \(8.1\times10^{-15}\) for the carrier form. The closing estimates of neglected effects use rough inputs and show that stray room-temperature light can far outweigh the equilibrium carrier density.

## Numerical verification

```python
"""Charge neutrality in doped silicon at 4.2 K, solved in logarithmic variables.

Result under test: for Nd > Na > 0 and n << Na, Nd - Na, the solver must give
    n0 = K (Nd - Na) / Na,   K = (Nc / 2) exp(-Ed / kT).
eta = (Fermi level - conduction edge) / kT; n, p = electron, hole density;
Nd, Na = donor, acceptor density; Nc, Nv = effective band densities;
Ed, Ea = donor, acceptor depths; Eg = gap. Densities in cm^-3, energies in eV.
Two equivalent balances are used:
  charge : n + ionized acceptors = p + ionized donors
  carrier: n + neutral donors = p + neutral acceptors + (Nd - Na)
Material parameters are rough typical values for silicon with P and B.
"""
import math
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

KB = const.k / const.e
GAP, DONOR_DEPTH, ACCEPTOR_DEPTH = 1.17, 0.0455, 0.045
MASS_L, MASS_T, MASS_HOLE = 0.916, 0.19, 0.59
T_COLD, ND, NA = 4.2, 1e15, 1e14
LN10 = math.log(10.0)
System = namedtuple("System", "T nd na ln_nc ln_nv eg ed ea")


def safe_log(x):
    return math.log(x) if x > 0 else -math.inf


def softplus(x):
    return np.logaddexp(0.0, x)


def band_density(mass_product_root, valleys, T):
    """2 * valleys * (m kT / 2 pi hbar^2)^(3/2); first argument is m^(3/2)."""
    base = const.m_e * const.k * T / (2 * math.pi * const.hbar**2)
    return 2 * valleys * mass_product_root * base**1.5 * 1e-6


def system(T, nd, na, donor_depth=DONOR_DEPTH):
    kt = KB * T
    nc = band_density(math.sqrt(MASS_L * MASS_T**2), 6, T)
    nv = band_density(MASS_HOLE**1.5, 1, T)
    return System(T, nd, na, math.log(nc), math.log(nv),
                  GAP / kt, donor_depth / kt, ACCEPTOR_DEPTH / kt)


def choose_form(s):
    return "charge" if 2 * min(s.nd, s.na) < max(s.nd, s.na) else "carrier"


def residual(eta, s, form):
    """Logarithm of the ratio of the two sides; increases with eta."""
    ln_n = s.ln_nc + eta
    ln_p = s.ln_nv - s.eg - eta
    xd = eta + s.ed + math.log(2)
    xa = math.log(4) + s.ea - s.eg - eta
    ln_nd, ln_na = safe_log(s.nd), safe_log(s.na)
    if form == "charge":
        left = [ln_n, ln_na - softplus(xa)]
        right = [ln_p, ln_nd - softplus(xd)]
    else:
        left = [ln_n, ln_nd - softplus(-xd), safe_log(s.na - s.nd)]
        right = [ln_p, ln_na - softplus(-xa), safe_log(s.nd - s.na)]
    return float(np.logaddexp.reduce(left) - np.logaddexp.reduce(right))


def solve(s, form=None):
    """Bisect until the bracket cannot be split in double precision."""
    form = form or choose_form(s)
    low, high, steps = -s.eg - 60.0, 60.0, 0
    assert residual(low, s, form) < 0 < residual(high, s, form)
    while True:
        middle = 0.5 * (low + high)
        if middle <= low or middle >= high:
            return middle, steps
        steps += 1
        if residual(middle, s, form) < 0:
            low = middle
        else:
            high = middle


def ln_electrons(s):
    return s.ln_nc + solve(s)[0]


def reference_eta(s):
    """900-digit linear charge balance from dopant partition sums."""
    mp.mp.dps = 900
    nc, nv = mp.exp(mp.mpf(s.ln_nc)), mp.exp(mp.mpf(s.ln_nv))
    eg, ed, ea = mp.mpf(s.eg), mp.mpf(s.ed), mp.mpf(s.ea)
    low, high = -eg - 60, mp.mpf(60)
    for _ in range(75):
        eta = (low + high) / 2
        donor_states = [(1, mp.mpf(1))] + [(0, mp.exp(eta + ed))] * 2
        acceptor_states = [(-1, mp.exp(eta + eg - ea))] + [(0, mp.mpf(1))] * 4
        total = nv * mp.exp(-eg - eta) - nc * mp.exp(eta)
        for density, states in ((s.nd, donor_states), (s.na, acceptor_states)):
            charge = sum(q * w for q, w in states)
            total += mp.mpf(density) * charge / sum(w for q, w in states)
        if total > 0:
            low = eta
        else:
            high = eta
    return (low + high) / 2


def error_in_eta(s, form=None):
    return abs(float(reference_eta(s) - mp.mpf(solve(s, form)[0])))


def ln_k(s):
    return s.ln_nc - math.log(2) - s.ed


def ln_limit(s):
    return ln_k(s) + math.log((s.nd - s.na) / s.na)


cold = system(T_COLD, ND, NA)
kt = KB * T_COLD

# Band density from a direct integral over anisotropic valleys in k space.
valley = 2.0
for mass in (MASS_L, MASS_T, MASS_T):
    width = math.sqrt(mass * const.m_e * const.k * T_COLD) / const.hbar
    k = np.linspace(-10 * width, 10 * width, 2001)
    boltzmann = np.exp(-(const.hbar * k)**2
                       / (2 * mass * const.m_e * const.k * T_COLD))
    valley *= boltzmann.sum() * (k[1] - k[0]) / (2 * math.pi)
assert abs(6 * valley * 1e-6 / math.exp(cold.ln_nc) - 1) < 1e-10

# Solver against the high-precision balance in five different regimes.
cases = [(ND, NA), (ND, 0.0), (ND, ND), (NA, ND), (0.0, 0.0)]
worst_error = max(error_in_eta(system(T_COLD, a, b)) for a, b in cases)
assert worst_error < 1e-11

# Underflow, and the frozen-out limit itself.
intrinsic = system(T_COLD, 0.0, 0.0)
ln_ni = ln_electrons(intrinsic)
direct_ni = math.exp(0.5 * (cold.ln_nc + cold.ln_nv)) * math.exp(-cold.eg / 2)
assert direct_ni == 0.0
eta_cold, steps_cold = solve(cold)
ln_n = cold.ln_nc + eta_cold
ln_p = cold.ln_nv - cold.eg - eta_cold
limit_difference = abs(ln_n - ln_limit(cold))
assert limit_difference < 1e-12

# Slope bounds at the root for random dopings of both types.
rng = np.random.default_rng(4)
smallest_slope = math.inf
for trial in range(300):
    T = math.exp(rng.uniform(math.log(4.2), math.log(600)))
    major = 10**rng.uniform(12, 18)
    ratio = rng.uniform(0.001, 0.999)
    pair = (major, ratio * major) if trial % 2 else (ratio * major, major)
    s = system(T, *pair)
    root, _ = solve(s)
    h = 1e-4
    for form, bound in (("charge", 1 - ratio), ("carrier", ratio)):
        slope = (residual(root + h, s, form)
                 - residual(root - h, s, form)) / (2 * h)
        assert slope > bound - 1e-6
        if form == choose_form(s):
            smallest_slope = min(smallest_slope, slope)
assert smallest_slope > 0.5 - 1e-6

# Flat mid-gap region: a bare Newton step would divide by zero.
middle_gap = -cold.eg / 2
flat_change = (residual(middle_gap + 1, cold, "charge")
               - residual(middle_gap - 1, cold, "charge"))
assert flat_change == 0.0

# Near-full compensation: the charge form loses digits, the other does not.
near_full = system(T_COLD, ND, ND - 1e3)
charge_error = error_in_eta(near_full, "charge")
carrier_error = error_in_eta(near_full, "carrier")
assert charge_error > 1e-4 and carrier_error < 1e-11

# Exact compensation: width over which a linear double balance is exactly zero.
full = system(T_COLD, ND, ND)
grid = np.linspace(-full.eg, 0.0, 20001)
with np.errstate(over="ignore", under="ignore"):
    positive = (ND / (1 + 2 * np.exp(grid + full.ed))
                + np.exp(full.ln_nv - full.eg - grid))
    negative = (ND / (1 + 4 * np.exp(full.ea - full.eg - grid))
                + np.exp(full.ln_nc + grid))
zero_width = np.sum(positive == negative) * (grid[1] - grid[0]) * kt
assert zero_width > 0.5
full_depth = -solve(full)[0] * kt

# Quadratic freeze-out law, including acceptor densities at the crossover.
ln_uncompensated = 0.5 * (ln_k(cold) + math.log(ND))
crossover = math.exp(ln_uncompensated)
for T, na in ((4.2, NA), (4.2, crossover), (30, NA), (77, NA)):
    s = system(T, ND, na)
    K, delta = math.exp(ln_k(s)), ND - na
    b = K + na
    quadratic = 2 * K * delta / (b + math.sqrt(b * b + 4 * K * delta))
    assert abs(ln_electrons(s) - math.log(quadratic)) < 1e-11
assert abs(ln_electrons(system(T_COLD, ND, 0.0)) - ln_uncompensated) < 1e-11

# First correction to the limit, at a temperature where it can be resolved.
warm = system(30.0, ND, NA)
warm_deviation = math.expm1(ln_electrons(warm) - ln_limit(warm))
warm_predicted = -math.exp(ln_limit(warm)) * ND / (NA * (ND - NA))
assert abs(warm_deviation / warm_predicted - 1) < 5e-3


def activation(na, power):
    """Energy from the solver after removing the power of T in front."""
    values = [ln_electrons(system(T, ND, na)) - power * math.log(T)
              for T in (4.1, 4.3)]
    return -(values[1] - values[0]) / (1 / (KB * 4.3) - 1 / (KB * 4.1))


act_comp, act_pure = activation(NA, 1.5), activation(0.0, 0.75)
assert abs(act_comp - DONOR_DEPTH) < 1e-9
assert abs(act_pure - DONOR_DEPTH / 2) < 1e-9

# Sizes of neglected effects; every input here is a rough or assumed value.
PERMITTIVITY, BOHR_NM, CAPTURE = 11.5, 2.0, 1e-5
PHOTO_SECTION, LEAK, FIELD = 1e-15, 1e-9, 100.0
MOBILITY, MASS_COND = 1e5, 0.26
coulomb = const.e / (4 * math.pi * const.epsilon_0 * PERMITTIVITY)
radius = (3 / (4 * math.pi * 2 * NA * 1e6))**(1 / 3)
level_spread = coulomb / radius
field_lowering = 2 * math.sqrt(coulomb * FIELD * 100)
excited = 3 * math.exp(-0.0117 / kt) + 2 * math.exp(-0.0130 / kt)
excited_warm = (3 * math.exp(-0.0117 / (KB * 30))
                + 2 * math.exp(-0.0130 / (KB * 30)))
spacing_nm = ND**(-1 / 3) * 1e7
hop_exponent = 2 * spacing_nm / BOHR_NM + level_spread / kt
ln_emission_time = -math.log(CAPTURE) - ln_k(cold)
kt_room = const.k * 300
x_min = DONOR_DEPTH / (KB * 300)
photon_integral = quad(lambda x: x * x / math.expm1(x), x_min, 60)[0]
photon_flux = (2 * math.pi * kt_room**3 / (const.c**2 * const.h**3)
               * photon_integral * 1e-4)
stray_n = LEAK * photon_flux * PHOTO_SECTION * (ND - NA) / (CAPTURE * NA)
mass_si = MASS_COND * const.m_e
speed = math.sqrt(8 * const.k * T_COLD / (math.pi * mass_si))
free_path = speed * MOBILITY * 1e-4 * mass_si / const.e
impact_field = DONOR_DEPTH / free_path / 100
factor_T = math.exp(ln_electrons(system(4.21, ND, NA)) - ln_n)
factor_E = math.exp(ln_electrons(system(4.2, ND, NA, DONOR_DEPTH + 1e-4)) - ln_n)

print(f"T = {T_COLD} K; kT = {kt*1e3:.5f} meV; gap = {GAP} eV")
print(f"donor depth = {DONOR_DEPTH*1e3} meV; acceptor depth = {ACCEPTOR_DEPTH*1e3} meV")
print(f"masses (m_e): long. {MASS_L}, transv. {MASS_T}, hole {MASS_HOLE}")
print(f"Nd = {ND:.1e} cm^-3; Na = {NA:.1e} cm^-3")
print(f"Nc = {math.exp(cold.ln_nc):.4e} cm^-3; Nv = {math.exp(cold.ln_nv):.4e} cm^-3")
print(f"gap/(2kT) = {cold.eg/2:.2f}; donor depth/kT = {cold.ed:.3f}")
print(f"log10(n_i / cm^-3) = {ln_ni/LN10:.3f}; direct double n_i = {direct_ni}")
print(f"K = {math.exp(ln_k(cold)):.4e} cm^-3")
print(f"eta = {eta_cold:.6f}; bisection steps = {steps_cold}")
print(f"Fermi level below conduction edge = {-eta_cold*kt*1e3:.4f} meV")
print(f"n, solver = {math.exp(ln_n):.6e} cm^-3")
print(f"n0, limit = {math.exp(ln_limit(cold)):.6e} cm^-3")
print(f"|ln n - ln n0| = {limit_difference:.1e}")
print(f"log10(n / cm^-3) = {ln_n/LN10:.4f}; log10(p / cm^-3) = {ln_p/LN10:.3f}")
print(f"cube side holding one mean electron = {math.exp(-ln_n/3)*1e-5:.2e} km")
print(f"largest eta error, five regimes = {worst_error:.1e}")
print(f"smallest slope of chosen form, 300 cases = {smallest_slope:.4f}")
print(f"mid-gap change of charge form over 2 kT = {flat_change}")
print(f"Nd-Na = 1e3 cm^-3: eta error, charge form = {charge_error:.1e}")
print(f"Nd-Na = 1e3 cm^-3: eta error, carrier form = {carrier_error:.1e}")
print(f"Nd = Na: linear balance exactly zero over {zero_width:.3f} eV")
print(f"Nd = Na: Fermi level below conduction edge = {full_depth:.5f} eV")
print(f"Na = 0: n = crossover acceptor density = {crossover:.3e} cm^-3")
print(f"activation energy: Na>0 {act_comp*1e3:.4f}, Na=0 {act_pure*1e3:.4f} meV")
for T in (4.2, 10.0, 20.0, 30.0, 50.0, 77.0):
    s = system(T, ND, NA)
    value = ln_electrons(s)
    print(f"T = {T:4.1f} K: n = {math.exp(value):.3e} cm^-3, "
          f"n0/n = {math.exp(ln_limit(s)-value):.5f}")
print(f"30 K: n/n0-1 = {warm_deviation:.4e}; first order {warm_predicted:.4e}")
print(f"factor in n for +0.01 K = {factor_T:.3f}; for +0.1 meV depth = {factor_E:.3f}")
print("Neglected effects (rough estimates):")
print(f"degeneracy n/Nc = {math.exp(eta_cold):.1e}")
print(f"excited donor states, change of weight: {excited:.1e} (30 K: {excited_warm:.3f})")
print(f"rough inputs: permittivity {PERMITTIVITY}, donor radius {BOHR_NM} nm")
print(f"Coulomb level spread = {level_spread*1e3:.2f} meV = {level_spread/kt:.1f} kT")
print(f"exp(spread/kT) = {math.exp(level_spread/kt):.0f}")
print(f"barrier lowering at {FIELD:.0f} V/cm = {field_lowering*1e3:.2f} meV"
      f" = {field_lowering/kt:.1f} kT")
print(f"rough mobility {MOBILITY:.0e} cm2/Vs, conduction mass {MASS_COND} m_e")
print(f"field giving donor depth over a thermal-speed path (ignores acceleration) = {impact_field:.0f} V/cm")
print(f"donor spacing = {spacing_nm:.0f} nm; hopping exponent = {hop_exponent:.0f}")
print(f"rough capture coefficient = {CAPTURE:.0e} cm^3/s")
print(f"thermal emission time per donor = 10^{ln_emission_time/LN10:.1f} s")
print(f"300 K photon flux above donor depth = {photon_flux:.2e} cm^-2 s^-1")
print(f"rough photo cross-section {PHOTO_SECTION:.0e} cm^2; leak fraction {LEAK:.0e}")
print(f"n from this stray light = {stray_n:.1e} cm^-3")
print("all assertions hold")
```

Printed output:

```
T = 4.2 K; kT = 0.36193 meV; gap = 1.17 eV
donor depth = 45.5 meV; acceptor depth = 45.0 meV
masses (m_e): long. 0.916, transv. 0.19, hole 0.59
Nd = 1.0e+15 cm^-3; Na = 1.0e+14 cm^-3
Nc = 4.5354e+16 cm^-3; Nv = 1.8838e+16 cm^-3
gap/(2kT) = 1616.34; donor depth/kT = 125.716
log10(n_i / cm^-3) = -685.503; direct double n_i = 0.0
K = 5.7278e-39 cm^-3
eta = -124.211536; bisection steps = 57
Fermi level below conduction edge = 44.9556 meV
n, solver = 5.155041e-38 cm^-3
n0, limit = 5.155041e-38 cm^-3
|ln n - ln n0| = 1.4e-14
log10(n / cm^-3) = -37.2878; log10(p / cm^-3) = -1333.719
cube side holding one mean electron = 2.69e+07 km
largest eta error, five regimes = 3.2e-13
smallest slope of chosen form, 300 cases = 0.5010
mid-gap change of charge form over 2 kT = 0.0
Nd-Na = 1e3 cm^-3: eta error, charge form = 1.7e-03
Nd-Na = 1e3 cm^-3: eta error, carrier form = 8.1e-15
Nd = Na: linear balance exactly zero over 1.052 eV
Nd = Na: Fermi level below conduction edge = 0.58512 eV
Na = 0: n = crossover acceptor density = 2.393e-12 cm^-3
activation energy: Na>0 45.5000, Na=0 22.7500 meV
T =  4.2 K: n = 5.155e-38 cm^-3, n0/n = 1.00000
T = 10.0 K: n = 8.790e-06 cm^-3, n0/n = 1.00000
T = 20.0 K: n = 7.261e+06 cm^-3, n0/n = 1.00000
T = 30.0 K: n = 8.842e+10 cm^-3, n0/n = 1.00098
T = 50.0 K: n = 9.790e+13 cm^-3, n0/n = 2.22049
T = 77.0 K: n = 6.441e+14 cm^-3, n0/n = 26.16458
30 K: n/n0-1 = -9.8157e-04; first order -9.8340e-04
factor in n for +0.01 K = 1.353; for +0.1 meV depth = 0.759
Neglected effects (rough estimates):
degeneracy n/Nc = 1.1e-54
excited donor states, change of weight: 2.8e-14 (30 K: 0.046)
rough inputs: permittivity 11.5, donor radius 2.0 nm
Coulomb level spread = 1.18 meV = 3.3 kT
exp(spread/kT) = 26
barrier lowering at 100 V/cm = 2.24 meV = 6.2 kT
rough mobility 1e+05 cm2/Vs, conduction mass 0.26 m_e
field giving donor depth over a thermal-speed path (ignores acceleration) = 1233 V/cm
donor spacing = 100 nm; hopping exponent = 103
rough capture coefficient = 1e-05 cm^3/s
thermal emission time per donor = 10^43.2 s
300 K photon flux above donor depth = 2.68e+18 cm^-2 s^-1
rough photo cross-section 1e-15 cm^2; leak fraction 1e-09
n from this stray light = 2.4e+00 cm^-3
all assertions hold
```
